# Why Forward Bias Moves a Gated-Diode Recombination Peak Towards Flatband: test program

```python
# Result under test: in a p-type gated diode with forward bias V, the surface
# electron and hole densities at low injection are equal at surface potential
#     psi = phi_F - V/2,   phi_F = theta*ln(N_A/n_i),   theta = kT/e,
# and surface recombination peaks there when both capture coefficients agree.
# psi is measured from the neutral body; gate voltage is measured from flatband
# with the body as reference. Internal units: nm, V, s; densities in nm^-3.
# The peak is searched numerically on finite-difference Poisson solutions.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

temperature = 300.0
theta = const.k * temperature / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm
n_i = 1e10 * 1e-21            # rough silicon value at 300 K
N_A = 1e17 * 1e-21
kappa_s, kappa_ox, t_ox = 11.7, 3.9, 5.0
phi_F = theta * np.log(N_A / n_i)


def solve_surface(gate, bias, h):
    """Poisson equation with separate, flat quasi-Fermi levels."""
    def net_charge(phi):
        return n_i * (np.exp(-phi / theta) - np.exp((phi + bias) / theta)) - N_A
    phi_bulk = brentq(net_charge, -1.0, 1.0, xtol=1e-14)
    x = np.arange(int(round(300.0 / h)) + 1) * h
    phi = np.full(x.size, phi_bulk)
    factor = 4 * np.pi * coulomb / kappa_s
    coupling = kappa_ox / (kappa_s * t_ox * h)
    for _ in range(300):
        p = n_i * np.exp(-phi / theta)
        n = n_i * np.exp((phi + bias) / theta)
        rho = p - n - N_A
        slope = -(p + n) / theta
        residual = np.zeros(x.size)
        residual[1:-1] = ((phi[:-2] - 2 * phi[1:-1] + phi[2:]) / h**2
                          + factor * rho[1:-1])
        residual[0] = ((phi[1] - phi[0]) / h**2
                       + coupling * (gate - phi[0] + phi_bulk)
                       + factor * rho[0] / 2)
        residual[-1] = phi[-1] - phi_bulk
        bands = np.zeros((3, x.size))
        bands[0, 1:] = 1 / h**2
        bands[2, :-1] = 1 / h**2
        bands[1] = -2 / h**2 + factor * slope
        bands[1, 0] = -1 / h**2 - coupling + factor * slope[0] / 2
        bands[1, -1] = 1.0
        bands[2, -2] = 0.0
        step = solve_banded((1, 1), bands, -residual)
        phi = phi + np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    p = n_i * np.exp(-phi / theta)
    n = n_i * np.exp((phi + bias) / theta)
    return x, phi - phi_bulk, n, p


def trap_rate(n, p, capture_ratio, level):
    """Net capture per trap from occupancy balance; hole coefficient is 1."""
    n1 = n_i * np.exp(level / theta)
    p1 = n_i * np.exp(-level / theta)
    gain = capture_ratio * n + p1
    loss = capture_ratio * n1 + p
    filled = gain / (gain + loss)
    empty = loss / (gain + loss)
    return capture_ratio * (n * empty - n1 * filled)


def find_peak(bias, capture_ratio=1.0, level=0.0, h=0.25):
    def objective(gate):
        _, _, n, p = solve_surface(gate, bias, h)
        return -np.log(trap_rate(n[0], p[0], capture_ratio, level))
    best = minimize_scalar(objective, bounds=(-0.3, 0.9), method="bounded",
                           options={"xatol": 1e-7})
    return best.x, np.exp(-best.fun), solve_surface(best.x, bias, h)


def gate_formula(psi):
    sheet = np.sqrt(kappa_s * N_A * (psi - theta) / (2 * np.pi * coulomb))
    return psi + 4 * np.pi * coulomb * t_ox / kappa_ox * sheet


print("Si/SiO2 gated diode, rough typical parameters")
print(f"temperature {temperature:.0f} K, kT/e {theta*1e3:.2f} mV")
print(f"acceptors {N_A*1e21:.1e}, n_i {n_i*1e21:.1e} cm^-3")
print(f"oxide {t_ox:.1f} nm, permittivities {kappa_s}, {kappa_ox}")
print(f"bulk Fermi potential {phi_F:.4f} V")
print("bias | psi numeric, formula | gate numeric, formula (V)")
biases = (0.2, 0.3, 0.4, 0.5)
peaks = {}
for bias in biases:
    gate, rate, profile = find_peak(bias)
    peaks[bias] = (gate, rate, profile)
    psi_num = profile[1][0]
    psi_law = phi_F - bias / 2
    assert abs(psi_num - psi_law) < 2e-5
    assert abs(profile[2][0] / profile[3][0] - 1) < 2e-3
    assert abs(gate - gate_formula(psi_law)) < 3e-4
    height = n_i / 2 * (np.exp(bias / (2 * theta)) - 1)
    assert abs(rate / height - 1) < 1e-5
    print(f"{bias:.1f} | {psi_num:.4f}, {psi_law:.4f} | "
          f"{gate:.4f}, {gate_formula(psi_law):.4f}")
gates = [peaks[b][0] for b in biases]
assert np.all(np.diff(gates) < 0) and gates[-1] > 0
print(f"psi at 0.4 V bias: {(phi_F-0.2)*const.e/const.value('Hartree energy'):.6f}"
      " hartree/e")
print(f"surface density at 0.4 V peak {peaks[0.4][2][2][0]*1e21:.3e} cm^-3")
fine_gate = find_peak(0.4, h=0.125)[0]
mesh_shift = fine_gate - peaks[0.4][0]
assert abs(mesh_shift) < 1e-4
print(f"gate shift, mesh 0.25 to 0.125 nm: {mesh_shift*1e3:.4f} mV")
print(f"gate to n+ terminal, bias 0.2, 0.5: {gates[0]+0.2:.4f}, "
      f"{gates[-1]+0.5:.4f} V")

# Sensitivity of the peak gate voltage to bias.
slope_num = (find_peak(0.41)[0] - find_peak(0.39)[0]) / 0.02
C_D = np.sqrt(kappa_s * N_A * coulomb / (8 * np.pi * (phi_F - 0.2 - theta)))
C_ox = kappa_ox / (4 * np.pi * t_ox)
slope_law = -0.5 * (1 + C_D / C_ox)
assert abs(slope_num - slope_law) < 3e-3
print(f"C_D/C_ox at 0.4 V bias: {C_D/C_ox:.4f}")
print(f"gate slope numeric, formula: {slope_num:.4f}, {slope_law:.4f} V/V")

# Cause of the shift: more bias at an unchanged gate voltage.
old = peaks[0.2][2]
new = solve_surface(peaks[0.2][0], 0.4, 0.25)
electron_gain, hole_gain = new[2][0] / old[2][0], new[3][0] / old[3][0]
assert abs(electron_gain / np.exp(0.2 / theta) - 1) < 0.02
assert abs(hole_gain - 1) < 0.02
print("fixed gate at old peak, bias 0.2 to 0.4 V:")
print(f"  electrons x {electron_gain:.1f}, holes x {hole_gain:.4f}")

# Unequal capture, with a trap level away from midgap.
psi_unequal = find_peak(0.4, capture_ratio=100.0, level=0.15)[2][1][0]
psi_unequal_law = phi_F - 0.2 - theta / 2 * np.log(100.0)
assert abs(psi_unequal - psi_unequal_law) < 3e-5
print("c_n/c_p = 100, trap 0.15 eV above midgap, bias 0.4 V:")
print(f"  psi numeric, formula: {psi_unequal:.4f}, {psi_unequal_law:.4f} V")

# Beyond low injection the equal-capture peak stays on the same side of flatband.
high_bias = 0.9
psi_high = find_peak(high_bias)[2][1][0]
m_high = n_i * np.exp(high_bias / (2 * theta))
psi_high_law = theta * np.arcsinh(N_A / (2 * m_high))
assert abs(psi_high - psi_high_law) < 2e-5 and psi_high > 0
assert phi_F - high_bias / 2 < 0
print(f"low-injection law reaches flatband at {2*phi_F:.4f} V")
print(f"bias 0.9 V: psi {psi_high*1e3:.3f}, asinh {psi_high_law*1e3:.3f}, "
      f"simple {1e3*(phi_F-high_bias/2):.3f} mV")

# Sizes of neglected effects, mostly at the largest example bias.
print("neglected effects (rough estimates; 0.5 V bias unless stated)")
gate, rate, (x, psi, n, p) = peaks[0.5]
diffusion = 10.0 * 1e14       # nm^2/s, rough for both carriers
surface_speed = 10.0 * 1e7    # nm/s
gate_length = 1000.0         # nm
trap_density = 1e10 * 1e-14  # nm^-2
print("inputs: D 10 cm2/s, s 10 cm/s, gate 1000 nm")
print(f"trap density {trap_density*1e14:.1e} cm^-2")
current = const.e * surface_speed * peaks[0.4][1] * 1e14 * 1e6
print(f"peak surface current at 0.4 V: {current:.2f} uA/cm2")
print(f"bulk injection n/N_A: {n[-1]/N_A:.2e}")

sheet = trapezoid(n - n[-1], x)
bulk_loss = diffusion * n[-1] / gate_length


def electron_loss(u):
    surface = (u * n[0] * p[0] - n_i**2) / (u * n[0] + p[0] + 2 * n_i)
    return surface_speed * surface + bulk_loss * u


scale = gate_length**2 / (diffusion * sheet)
mesh = np.linspace(0, 1, 41)
lateral = solve_bvp(lambda s, y: np.vstack((y[1], scale * electron_loss(y[0]))),
                    lambda a, b: np.array([a[0] - 1, b[0] - 1]),
                    mesh, np.vstack((np.ones(41), np.zeros(41))), tol=1e-7)
assert lateral.success
u_mid = lateral.sol(0.5)[0]
estimate = scale * electron_loss(1.0) / 8
assert 0.8 * estimate < 1 - u_mid < estimate
print(f"lateral electron loss solved, estimate: {1-u_mid:.4f}, {estimate:.4f}")
print(f"lateral quasi-Fermi drop {-theta*np.log(u_mid)*1e3:.3f} mV")
vertical = theta * surface_speed * rate * trapezoid(1 / p, x) / diffusion
print(f"vertical hole quasi-Fermi drop {vertical*1e3:.2e} mV")
body_drop = theta * electron_loss(1.0) * 5e5 / (diffusion * N_A)
print(f"drop in 500 um body {body_drop*1e3:.2e} mV")
trap_shift = 4 * np.pi * coulomb * t_ox * trap_density / kappa_ox
print(f"gate shift if all traps charged {trap_shift*1e3:.2f} mV")
print(f"psi shift for capture ratio 10: {theta/2*np.log(10)*1e3:.2f} mV")

mass = 0.26 * const.m_e
thermal_length = const.hbar / np.sqrt(2 * mass * const.k * temperature) * 1e9
fields = []
for bias in (0.2, 0.5):
    peak_gate, _, profile = peaks[bias]
    fields.append((peak_gate - profile[1][0]) / t_ox)
setbacks = [f * kappa_ox / kappa_s * thermal_length for f in fields]
print(f"quantum thermal length {thermal_length:.2f} nm (mass 0.26)")
print(f"quantum setback, bias 0.2, 0.5: {setbacks[0]*1e3:.1f}, "
      f"{setbacks[1]*1e3:.1f} mV")
print(f"oxide field at 0.2 V bias {fields[0]*10:.3f} MV/cm")

N_v, acceptor_depth = 3e19 * 1e-21, 0.045    # rough values for boron in Si
freeze = 4 / N_v * np.exp(acceptor_depth / theta)
holes = brentq(lambda q: q * (1 + freeze * q) - N_A, 0, N_A)
print(f"ionized acceptor fraction {holes/N_A:.3f}, "
      f"psi shift {theta*np.log(holes/N_A)*1e3:.2f} mV")
print(f"degeneracy shift {theta*N_A/(2*np.sqrt(2)*N_v)*1e3:.3f} mV")
hot, gap = 358.0, 1.12                       # rough gap in eV
theta_hot = const.k * hot / const.e
n_i_hot = n_i * (hot / temperature)**1.5 * np.exp(
    gap / 2 * (1 / theta - 1 / theta_hot))
shift_hot = theta_hot * np.log(N_A / n_i_hot) - phi_F
print(f"psi shift at fixed gap from 300 to {hot:.0f} K: {shift_hot*1e3:.1f} mV")
print("tests ok")
```

It prints:

```
Si/SiO2 gated diode, rough typical parameters
temperature 300 K, kT/e 25.85 mV
acceptors 1.0e+17, n_i 1.0e+10 cm^-3
oxide 5.0 nm, permittivities 11.7, 3.9
bulk Fermi potential 0.4167 V
bias | psi numeric, formula | gate numeric, formula (V)
0.2 | 0.3167, 0.3167 | 0.4590, 0.4590
0.3 | 0.2667, 0.2667 | 0.3962, 0.3961
0.4 | 0.2167, 0.2167 | 0.3319, 0.3319
0.5 | 0.1667, 0.1667 | 0.2657, 0.2657
psi at 0.4 V bias: 0.007963 hartree/e
surface density at 0.4 V peak 2.290e+13 cm^-3
gate shift, mesh 0.25 to 0.125 nm: -0.0001 mV
gate to n+ terminal, bias 0.2, 0.5: 0.6590, 0.7657 V
C_D/C_ox at 0.4 V bias: 0.3020
gate slope numeric, formula: -0.6509, -0.6510 V/V
fixed gate at old peak, bias 0.2 to 0.4 V:
  electrons x 2285.2, holes x 1.0022
c_n/c_p = 100, trap 0.15 eV above midgap, bias 0.4 V:
  psi numeric, formula: 0.1572, 0.1572 V
low-injection law reaches flatband at 0.8334 V
bias 0.9 V: psi 3.552, asinh 3.552, simple -33.315 mV
neglected effects (rough estimates; 0.5 V bias unless stated)
inputs: D 10 cm2/s, s 10 cm/s, gate 1000 nm
trap density 1.0e+10 cm^-2
peak surface current at 0.4 V: 18.34 uA/cm2
bulk injection n/N_A: 2.51e-06
lateral electron loss solved, estimate: 0.0448, 0.0465
lateral quasi-Fermi drop 1.184 mV
vertical hole quasi-Fermi drop 6.29e-06 mV
drop in 500 um body 3.35e-02 mV
gate shift if all traps charged 2.32 mV
psi shift for capture ratio 10: 29.76 mV
quantum thermal length 2.38 nm (mass 0.26)
quantum setback, bias 0.2, 0.5: 22.6, 15.7 mV
oxide field at 0.2 V bias 0.285 MV/cm
ionized acceptor fraction 0.934, psi shift -1.77 mV
degeneracy shift 0.030 mV
psi shift at fixed gap from 300 to 358 K: -35.9 mV
tests ok
```
